**Cubic sum rule and long-wave phonon scattering in a zinc-blende model**

Translational invariance requires $\sum_i\Phi_{ijk}=0$ for the cubic force constants, which makes the three-phonon amplitude of an acoustic wave $q$ vanish at least as fast as $q$. As long as the phonon energies can be treated as sharp, the same-branch scattering rate of a transverse wave is then $Aq$, while in a crystal without inversion symmetry a fractional error $\varepsilon$ in the on-site constants adds $B/q$ with $B\propto\varepsilon^2$; the two are equal at $q_*=\sqrt{B/A}$. The program asserts the sum rule by finite differences of a supercell energy, and the true amplitude against the frequencies of a strained crystal. It also asserts the sound speed, the powers of $q$ in amplitudes and rates, the loss of the constant amplitude when equal masses restore inversion symmetry, the stability of the same-branch rates at 177 GHz on a finer mesh, and the conductivity-loss formula. For a 1 % error at 300 K and the faster transverse wave along [110], the output gives $q_*\approx0.24$ nm$^{-1}$. If all modes below 0.288 nm$^{-1}$ behaved like this wave, they would lose 63 % of their conductivity, with same-branch scattering alone and no boundaries. A narrower energy window lowers these values to about 0.23 nm$^{-1}$ and 60 %. Other transverse waves have a smaller $q_*$, and the loss averaged over directions and both transverse branches is only about 46 %. The combined all-branch rates and the spurious interbranch share in the output are not converged with the mesh. Scattering between branches supplies about half of the true absorption rate at 177 GHz. In a 1 µm film whose walls scatter diffusely, boundary scattering exceeds all the listed phonon rates.

## Program and output

```python
"""Result under test: translational invariance makes the sum of cubic force
constants over one atomic index vanish.  The three-phonon amplitude of a long
acoustic wave q is then proportional to q, and so is the same-branch scattering
rate of a transverse wave if phonon energies are sharp.
A wrong on-site constant adds to that rate a part
proportional to 1/q in a crystal without inversion symmetry.
Model: zinc-blende Keating crystal with a cubic bond term.
Symbols: ALPHA, BETA, GAMMA stretch, bend and cubic bond constants;
EPS fractional error of the on-site cubic constants; k partner wave vector.
Internal units: eV, angstrom, atomic mass unit, and the time T0 they imply.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

ANG = 1e-10
T0 = np.sqrt(sc.atomic_mass * ANG**2 / sc.e)
HBAR = sc.hbar / sc.e / T0
KB = sc.k / sc.e
PER_NS = 1e-9 / T0
SPRING = ANG**2 / sc.e                    # N/m to eV/angstrom^2

LATTICE = 4.36
MASS = np.array([28.1, 12.0])
ALPHA_SI, BETA_SI, GAMMA_SI = 90.0, 27.0, 70.0
ALPHA, BETA, GAMMA = (x * SPRING for x in (ALPHA_SI, BETA_SI, GAMMA_SI))
EPS = 0.01
TEMP, HOT = 300.0, 400.0
FILM_UM = 1.0

QUARTER = LATTICE / 4
D2 = 3 * QUARTER**2                       # squared bond length
BOND = QUARTER * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1.]])
STRETCH2, STRETCH3 = 3 * ALPHA / (8 * D2), -GAMMA / D2**2
BEND2 = 3 * BETA / (8 * D2)
KUNIT = 2 * np.pi / LATTICE
QHAT = np.array([1, 1, 0]) / np.sqrt(2)
ZHAT = np.array([0, 0, 1.])


def build_terms():
    """Energy terms of one cell: c2*s^2 + c3*s^3, s = change of r1.r2."""
    terms = []
    for b in BOND:
        terms.append((np.array([0, 1]), np.array([0 * b, b]),
                      1, 1, STRETCH2, STRETCH3))
    for centre, sign in ((0, 1), (1, -1)):
        for j, k in combinations(range(4), 2):
            pos = np.array([np.zeros(3), sign * BOND[j], sign * BOND[k]])
            species = np.array([centre, 1 - centre, 1 - centre])
            terms.append((species, pos, 1, 2, BEND2, 0.0))
    return terms


TERMS = build_terms()


def derivatives(term, disp):
    """Gradient, Hessian and third derivatives of one energy term."""
    species, pos, j, k, c2, c3 = term
    n = len(species)
    x = pos + disp
    maps = []
    for end in (j, k):
        m = np.zeros((3, n, 3))
        m[:, end, :] = np.eye(3)
        m[:, 0, :] = -np.eye(3)
        maps.append(m.reshape(3, 3 * n))
    l1, l2 = maps
    r1, r2 = x[j] - x[0], x[k] - x[0]
    s = r1 @ r2 - (pos[j] - pos[0]) @ (pos[k] - pos[0])
    g = l1.T @ r2 + l2.T @ r1
    h = l1.T @ l2 + l2.T @ l1
    f1, f2, f3 = 2*c2*s + 3*c3*s**2, 2*c2 + 6*c3*s, 6*c3
    third = f3 * np.einsum('a,b,c->abc', g, g, g)
    third = third + f2 * (np.einsum('ab,c->abc', h, g)
                          + np.einsum('ac,b->abc', h, g)
                          + np.einsum('bc,a->abc', h, g))
    return f1 * g, f2 * np.outer(g, g) + f1 * h, third


HARMONIC, CUBIC = [], []
ONSITE = np.zeros((2, 3, 3, 3))
for term in TERMS:
    _, hess, third = derivatives(term, 0.0)
    HARMONIC.append((term[0], term[1], hess))
    CUBIC.append((term[0], term[1], third))
    n_at = len(term[0])
    blocks = third.reshape(n_at, 3, n_at, 3, n_at, 3)
    for i, kind in enumerate(term[0]):
        ONSITE[kind] += blocks[i, :, i, :, i, :]
# the error for EPS = 1: on-site constants removed altogether
DEFECT = [(np.array([s]), np.zeros((1, 3)), -ONSITE[s]) for s in (0, 1)]


def fourier(pieces, k_in, k_out, mass):
    """Mass-weighted 6x6 matrices taking waves k_in to waves k_out."""
    out = np.zeros((len(k_in), 6, 6), complex)
    for species, pos, mat in pieces:
        n = len(species)
        col = np.exp(1j * (k_in @ pos.T)) / np.sqrt(mass[species])
        row = np.exp(-1j * (k_out @ pos.T)) / np.sqrt(mass[species])
        block = mat.reshape(n, 3, n, 3)
        for c, b in product(range(n), range(n)):
            r, s = 3 * species[c], 3 * species[b]
            phase = (row[:, c] * col[:, b])[:, None, None]
            out[:, r:r+3, s:s+3] += phase * block[c, :, b, :]
    return out


def modes(k, mass=MASS):
    w2, e = np.linalg.eigh(fourier(HARMONIC, k, k, mass))
    return np.sqrt(np.maximum(w2, 0)), e


def amplitudes(cubic, q, e_q, k, e_in, e_out, mass=MASS):
    """Amplitudes [k, final branch, initial branch] for q + k -> k+q."""
    pieces = []
    for species, pos, third in cubic:
        factor = np.exp(1j * (pos @ q)) / np.sqrt(mass[species])
        wave = (e_q.reshape(2, 3)[species] * factor[:, None]).ravel()
        pieces.append((species, pos, np.einsum('a,abc->bc', wave, third)))
    t = fourier(pieces, k, k + q, mass)
    return e_out.conj().transpose(0, 2, 1) @ t @ e_in


def process(q, branch, k, e_k, mass=MASS):
    w_all, e_all = modes(q[None, :], mass)
    w_f, e_f = modes(k + q, mass)
    e_q = e_all[0][:, branch]
    true = amplitudes(CUBIC, q, e_q, k, e_k, e_f, mass)
    wrong = amplitudes(DEFECT, q, e_q, k, e_k, e_f, mass)
    return w_all[0, branch], w_f, true, wrong


def rates(w, w_k, w_f, amp, temp, width):
    """Absorption rates [final, initial branch] and total decay rate."""
    def gauss(x):
        return np.exp(-0.5 * (x / width)**2) / (width * np.sqrt(2 * np.pi))
    w_in, w_out = w_k[:, None, :], w_f[:, :, None]
    n_in = 1 / np.expm1(HBAR * w_in / (KB * temp))
    n_out = 1 / np.expm1(HBAR * w_out / (KB * temp))
    weight = np.pi * HBAR / 4 / len(w_k) * abs(amp)**2 / (w * w_in * w_out)
    absorb = weight * (n_in - n_out) * gauss(w + w_in - w_out)
    decay = 0.5 * weight * (1 + n_in + n_out) * gauss(w - w_in - w_out)
    return absorb.sum(axis=0), decay.sum()


def mesh(n):
    recip = KUNIT * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1.]])
    grid = np.array(list(product(range(n), repeat=3)), float)
    return (grid + np.array([0.31, 0.47, 0.23])) / n @ recip


# --- sum rule from finite differences of a periodic supercell energy ---
cells = list(product(range(2), repeat=3))
neighbour = np.zeros((16, 4), int)
vector = np.zeros((16, 4, 3))
steps = np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1]])
for i, cell in enumerate(cells):
    for j in range(4):
        down = tuple((np.array(cell) - steps[j]) % 2)
        up = tuple((np.array(cell) + steps[j]) % 2)
        neighbour[i, j] = 8 + cells.index(down)
        neighbour[8 + i, j] = cells.index(up)
        vector[i, j], vector[8 + i, j] = BOND[j], -BOND[j]


def supercell_energy(u):
    r = u[neighbour] - u[:, None, :] + vector
    dots = np.einsum('ijx,ikx->ijk', r, r)
    s = np.einsum('ijj->ij', dots) - D2
    upper = np.triu_indices(4, 1)
    bend = dots[:, upper[0], upper[1]] + D2 / 3
    return (0.5 * np.sum(STRETCH2 * s**2 + STRETCH3 * s**3)
            + BEND2 * np.sum(bend**2))


def third_difference(coords, h=0.01):
    total = 0.0
    for signs in product((1, -1), repeat=3):
        u = np.zeros((16, 3))
        for sign, (atom, axis) in zip(signs, coords):
            u[atom, axis] += sign * h
        total += np.prod(signs) * supercell_energy(u)
    return total / (8 * h**3)


same = np.array([third_difference([(i, 2), (0, 0), (0, 1)])
                 for i in range(16)])
pair = np.array([third_difference([(i, 2), (0, 0), (8, 1)])
                 for i in range(16)])
assert abs(same.sum()) < 1e-3 * abs(same).max()
assert abs(pair.sum()) < 1e-3 * abs(pair).max()
assert abs(same[0] / ONSITE[0, 0, 1, 2] - 1) < 1e-3
assert np.allclose(ONSITE[0], -ONSITE[1], atol=1e-9)

# --- sound speed from the phonons against the elastic constant ---
q_tiny = 2e-4 * KUNIT
w_t, e_t = modes((q_tiny * QHAT)[None, :])
speed = w_t[0, 1] / q_tiny
c44 = ALPHA * BETA / (QUARTER * (ALPHA + BETA))
speed_elastic = np.sqrt(c44 / (MASS.sum() / (LATTICE**3 / 4)))
assert abs(speed / speed_elastic - 1) < 1e-3
assert abs(e_t[0][2, 1])**2 + abs(e_t[0][5, 1])**2 > 0.999

# --- true amplitude against frequencies of a strained crystal ---
K0 = KUNIT * np.array([[0.45, 0.20, 0.10]])


def strained_squares(eta):
    """Squared frequencies at K0 after shear, with relaxed sublattices."""
    shift = np.zeros(3)

    def displacement(term):
        return (eta * np.outer(term[1] @ QHAT, ZHAT)
                + np.outer(term[0] == 1, shift))
    for _ in range(8):
        force, stiff = np.zeros(3), np.zeros((3, 3))
        for term in TERMS:
            g, h, _ = derivatives(term, displacement(term))
            n, sel = len(term[0]), term[0] == 1
            force += g.reshape(n, 3)[sel].sum(axis=0)
            stiff += h.reshape(n, 3, n, 3)[sel][:, :, sel].sum(axis=(0, 2))
        shift = shift - np.linalg.solve(stiff, force)
    pieces = [(t[0], t[1], derivatives(t, displacement(t))[1])
              for t in TERMS]
    return np.linalg.eigvalsh(fourier(pieces, K0, K0, MASS))[0]


slope = abs(strained_squares(1e-4) - strained_squares(-1e-4)) / 2e-4


def same_branch_amplitudes(q_len, mass):
    _, e0 = modes(K0, mass)
    _, _, true, wrong = process(q_len * QHAT, 1, K0, e0, mass)
    return abs(np.diagonal(true[0])), abs(np.diagonal(wrong[0]))


true1, wrong1 = same_branch_amplitudes(q_tiny, MASS)
true2, wrong2 = same_branch_amplitudes(2 * q_tiny, MASS)
from_phonons = true1 * np.sqrt(MASS.sum()) / q_tiny
strain_error = abs(from_phonons - slope).max() / slope.max()
assert strain_error < 0.01
norm = np.linalg.norm
double_true = norm(true2) / norm(true1)
double_wrong = norm(wrong2) / norm(wrong1)
assert abs(double_true - 2) < 0.02
assert abs(double_wrong - 1) < 0.02
# equal masses restore inversion symmetry: the constant part must vanish
EQUAL = np.full(2, MASS.mean())
_, even1 = same_branch_amplitudes(q_tiny, EQUAL)
_, even2 = same_branch_amplitudes(2 * q_tiny, EQUAL)
double_even = norm(even2) / norm(even1)
assert abs(double_even - 2) < 0.1
assert norm(even1) < 0.05 * norm(wrong1)

# --- scattering rates on a mesh of partner phonons ---
K = mesh(24)
W_K, E_K = modes(K)
fractions = np.array([0.0025, 0.005, 0.01, 0.02])
rows = []
for frac in fractions:
    w, w_f, true, wrong = process(frac * KUNIT * QHAT, 1, K, E_K)
    r_true = rates(w, W_K, w_f, true, TEMP, 0.1 * w)[0]
    r_wrong = rates(w, W_K, w_f, EPS * wrong, TEMP, 0.1 * w)[0]
    r_both = rates(w, W_K, w_f, true + EPS * wrong, TEMP, 0.1 * w)[0]
    rows.append([w, np.trace(r_true), np.trace(r_wrong), np.trace(r_both),
                 r_true.sum(), r_both.sum()])
    if frac == 0.01:
        w_ref = w
        hot_ratio = np.trace(rates(w, W_K, w_f, true, HOT, 0.1 * w)[0]) \
            / np.trace(r_true)
        optical = np.diagonal(r_true)[3:].sum() / np.trace(r_true)
        inter_true = 1 - np.trace(r_true) / r_true.sum()
        inter_wrong = 1 - np.trace(r_wrong) / r_wrong.sum()
rows = np.array(rows)
power_true = np.log(rows[2, 1] / rows[0, 1]) / np.log(4)
power_wrong = np.log(rows[2, 2] / rows[0, 2]) / np.log(4)
assert abs(power_true - 1) < 0.1
assert abs(power_wrong + 1) < 0.1
q_star = 0.01 * KUNIT * np.sqrt(rows[2, 2] / rows[2, 1])
law = rows[:3, 1] * (1 + (q_star / (fractions[:3] * KUNIT))**2)
law_error = abs(rows[:3, 3] / law - 1).max()
assert law_error < 0.15                   # finite mesh and finite q

# finer mesh and narrower energy window; tolerance is the sampling error
K_FINE = mesh(30)
W_FINE, E_FINE = modes(K_FINE)
w, w_f, true, wrong = process(0.01 * KUNIT * QHAT, 1, K_FINE, E_FINE)
fine_true = np.trace(rates(w, W_FINE, w_f, true, TEMP, 0.08 * w)[0])
fine_wrong = np.trace(rates(w, W_FINE, w_f, EPS * wrong, TEMP, 0.08 * w)[0])
mesh_true = fine_true / rows[2, 1] - 1
mesh_wrong = fine_wrong / rows[2, 2] - 1
assert abs(mesh_true) < 0.15 and abs(mesh_wrong) < 0.15

# --- lost share of the conductivity below a cutoff, all modes alike ---
cutoff = 0.02 * KUNIT
x = (q_star / cutoff)**2
loss = x * np.log(1 + 1 / x)
slope_a = rows[2, 1] / (0.01 * KUNIT)
slope_b = rows[2, 2] * 0.01 * KUNIT
kept = quad(lambda p: p**3 / (slope_a * p**2 + slope_b), 0, cutoff)[0]
full = quad(lambda p: p / slope_a, 0, cutoff)[0]
assert abs(1 - kept / full - loss) < 1e-6

# --- lifetimes of sample phonons, for the validity of the law ---
lifetimes = []
for branch in range(3):
    w, w_f, true, _ = process(K0[0], branch, K, E_K)
    absorb, decay = rates(w, W_K, w_f, true, TEMP, 0.03 * W_K.max())
    lifetimes.append(1 / (absorb.sum() + decay))
lifetimes = np.array(lifetimes)

print(f"lattice constant: {LATTICE/10:.3f} nm")
print(f"masses: {MASS[0]:.1f}, {MASS[1]:.1f} u")
print(f"stretch, bend, cubic bond constants: {ALPHA_SI:.0f}, "
      f"{BETA_SI:.0f}, {GAMMA_SI:.0f} N/m")
print(f"temperature: {TEMP:.0f} K; on-site error: {100*EPS:.1f} %")
print(f"on-site cubic constant xyz: {ONSITE[0,0,1,2]:.2f} eV/A^3")
print(f"same, finite differences: {same[0]:.2f} eV/A^3")
print(f"sum over one index, same atom: {same.sum():.1e} eV/A^3")
print(f"sum over one index, atom pair: {pair.sum():.1e} eV/A^3")
print(f"transverse sound speed: {speed*ANG/T0:.0f} m/s")
print(f"same, elastic formula: {speed_elastic*ANG/T0:.0f} m/s")
print(f"highest frequency on mesh: {W_K.max()/T0/2/np.pi/1e12:.1f} THz")
print(f"amplitude versus strain, largest error: {100*strain_error:.3f} %")
print("amplitude factor when q doubles:")
print(f"  true {double_true:.3f}, spurious {double_wrong:.3f}, "
      f"spurious with equal masses {double_even:.3f}")
print(f"wave-vector unit 2pi/a: {10*KUNIT:.3f} 1/nm")
print("same-branch rates in 1/ns: true, spurious, combined")
for frac, row in zip(fractions, rows):
    print(f"  q={10*frac*KUNIT:.4f} 1/nm, f={row[0]/T0/2/np.pi/1e9:.1f} GHz: "
          + ", ".join(f"{v*PER_NS:.4g}" for v in row[1:4]))
print("all-branch absorption rates in 1/ns: true, combined")
for frac, row in zip(fractions, rows):
    print(f"  q={10*frac*KUNIT:.4f} 1/nm: "
          + ", ".join(f"{v*PER_NS:.4g}" for v in row[4:6]))
print(f"power of q: true {power_true:.3f}, spurious {power_wrong:.3f}")
print(f"crossover q*: {10*q_star:.4f} 1/nm")
print(f"largest deviation from A q + B/q: {100*law_error:.1f} %")
print(f"finer-mesh change: true {100*mesh_true:.1f} %, "
      f"spurious {100*mesh_wrong:.1f} %")
print(f"cutoff Q: {10*cutoff:.4f} 1/nm")
print(f"conductivity share lost below Q, all modes alike: {100*loss:.1f} %")
print("neglected effects, at q = 0.01 of 2pi/a where q matters:")
print(f"  interbranch share: true {100*inter_true:.1f} %, "
      f"spurious {100*inter_wrong:.1f} %")
print(f"  share of optical partners in true rate: {100*optical:.1f} %")
print(f"  true rate at {HOT:.0f} K over {TEMP:.0f} K: {hot_ratio:.3f}")
print(f"  boundary rate, {FILM_UM:.0f} um film: "
      f"{speed*ANG/T0/(FILM_UM*1e-6)*1e-9:.2f} 1/ns")
print("  sample phonon lifetimes, three acoustic branches: "
      + ", ".join(f"{t*T0*1e12:.1f}" for t in lifetimes) + " ps")
print("  omega times sample phonon lifetime: "
      + ", ".join(f"{w_ref*t:.1f}" for t in lifetimes))
print("OK")
```

Output:

```
lattice constant: 0.436 nm
masses: 28.1, 12.0 u
stretch, bend, cubic bond constants: 90, 27, 70 N/m
temperature: 300 K; on-site error: 1.0 %
on-site cubic constant xyz: 85.51 eV/A^3
same, finite differences: 85.51 eV/A^3
sum over one index, same atom: -1.0e-12 eV/A^3
sum over one index, atom pair: -2.7e-13 eV/A^3
transverse sound speed: 7700 m/s
same, elastic formula: 7700 m/s
highest frequency on mesh: 29.1 THz
amplitude versus strain, largest error: 0.047 %
amplitude factor when q doubles:
  true 1.999, spurious 1.000, spurious with equal masses 1.999
wave-vector unit 2pi/a: 14.411 1/nm
same-branch rates in 1/ns: true, spurious, combined
  q=0.0360 1/nm, f=44.2 GHz: 0.002716, 0.1139, 0.1164
  q=0.0721 1/nm, f=88.3 GHz: 0.005442, 0.05795, 0.06276
  q=0.1441 1/nm, f=176.6 GHz: 0.01089, 0.0312, 0.04063
  q=0.2882 1/nm, f=353.2 GHz: 0.02161, 0.01691, 0.03665
all-branch absorption rates in 1/ns: true, combined
  q=0.0360 1/nm: 0.003178, 0.1335
  q=0.0721 1/nm: 0.007512, 0.08557
  q=0.1441 1/nm: 0.02149, 0.07407
  q=0.2882 1/nm: 0.06597, 0.1073
power of q: true 1.002, spurious -0.934
crossover q*: 0.2439 1/nm
largest deviation from A q + B/q: 8.5 %
finer-mesh change: true -2.4 %, spurious -0.7 %
cutoff Q: 0.2882 1/nm
conductivity share lost below Q, all modes alike: 62.6 %
neglected effects, at q = 0.01 of 2pi/a where q matters:
  interbranch share: true 49.3 %, spurious 42.0 %
  share of optical partners in true rate: 0.0 %
  true rate at 400 K over 300 K: 1.460
  boundary rate, 1 um film: 7.70 1/ns
  sample phonon lifetimes, three acoustic branches: 71.6, 44.7, 8.2 ps
  omega times sample phonon lifetime: 79.5, 49.6, 9.1
OK
```
